# Benchmark errors and method rankings against an imperfect reference: a numerical check

```python
# Benchmark statistics with an imperfect reference.
# t target, m method value, rho reference value; e = m - t, r = rho - t,
# apparent error d = m - rho.  MSE=<e^2>, R2=<r^2>, MSD=<d^2>, b bias,
# s standard deviation, kappa correlation, beta=<e r>/<r^2>.
# Claims: MSD=(b_e-b_r)^2+s_e^2+s_r^2-2 kappa s_e s_r; independent unbiased r
# gives MSD=MSE+s_r^2 (no such general rule for the mean absolute error);
# MSD<MSE iff beta>1/2; A beats B iff 2<(e_A-e_B) r> > MSE_A-MSE_B.
import itertools, math
import numpy as np, sympy as sp
from scipy import constants as sc, integrate, optimize, stats, linalg
from pyscf import gto, scf, dft, mp, cc

KCAL = sc.physical_constants['Hartree energy'][0]*sc.N_A/(1000*sc.calorie)
U = "kcal/mol"

# symbolic: exponential method error, independent uniform reference error
x, y, a = sp.symbols('x y a', real=True)
mu, w = sp.symbols('mu w', positive=True)
def expect(f):
    inner = sp.expand(sp.integrate(sp.expand(f), (y, a, a + w))/w)
    return sp.integrate(sp.expand(inner*sp.exp(-x/mu)/mu), (x, 0, sp.oo))
m1, m2 = expect(x - y), expect((x - y)**2)
assert sp.simplify(m2 - m1**2 - (mu**2 + w**2/12)) == 0
assert sp.simplify(m2 - ((mu - a - w/2)**2 + mu**2 + w**2/12)) == 0
assert sp.simplify(m2.subs(a, -w/2) - (2*mu**2 + w**2/12)) == 0
assert sp.simplify(m2.subs(a, 0) - (2*mu**2 + w**2/3)) != 0  # biased r: no quadrature

# MSD by 2D quadrature of the joint normal density
def msd_quad(be, se, br, sr, kap=0.0):
    g = np.linspace(-9, 9, 181)
    E, R = np.meshgrid(be + se*g, br + sr*g, indexing='ij')
    cov = [[se**2, kap*se*sr], [kap*se*sr, sr**2]]
    p = stats.multivariate_normal([be, br], cov).pdf(np.dstack([E, R]))
    return np.sum(p*(E - R)**2)*se*sr*(g[1] - g[0])**2

bA, sA, bB, sB, sr, br = -2.0, 1.0, 1.0, 1.5, 1.0, -1.0
mseA, mseB = bA**2 + sA**2, bB**2 + sB**2
for be, se, b0, k in [(bA, sA, 0.4, 0.6), (bB, sB, -1.0, -0.5)]:
    assert abs(msd_quad(be, se, b0, sr, k) - ((be-b0)**2 + se**2 + sr**2 - 2*k*se*sr)) < 1e-8
a0, b0 = msd_quad(bA, sA, 0, sr), msd_quad(bB, sB, 0, sr)
a1, b1 = msd_quad(bA, sA, br, sr), msd_quad(bB, sB, br, sr)
assert abs(a0 - mseA - sr**2) < 1e-8 and abs(b0 - mseB - sr**2) < 1e-8
assert 1 < a0/b0 < mseA/mseB and a1 < b1
bstar = optimize.brentq(lambda b: msd_quad(bA, sA, b, sr) - msd_quad(bB, sB, b, sr), -2, 0)
assert abs(bstar - (mseA - mseB)/(2*(bA - bB))) < 1e-7
kstar = optimize.brentq(lambda k: msd_quad(bB, sB, 0, sr, k) - mseB, 0, 0.8)
assert abs(kstar*sB/sr - 0.5) < 1e-7
R2 = br**2 + sr**2
print(f"model: b_A={bA}, s_A={sA}, b_B={bB}, s_B={sB}, s_r={sr} {U}")
print(f"true MSE A,B = {mseA:.3f}, {mseB:.3f} ({U})^2")
print(f"true RMSE A,B = {mseA**.5:.3f}, {mseB**.5:.3f} {U}; ratio {(mseA/mseB)**.5:.3f}")
print(f"b_r=0: MSD A,B = {a0:.3f}, {b0:.3f} ({U})^2")
print(f"b_r=0: RMSD A,B = {a0**.5:.3f}, {b0**.5:.3f} {U}; ratio {(a0/b0)**.5:.3f}")
print(f"b_r={br}: R2 = {R2:.3f}; MSD A,B = {a1:.3f}, {b1:.3f} ({U})^2")
print(f"b_r={br}: RMSD A,B = {a1**.5:.3f}, {b1**.5:.3f} {U}")
print(f"b_r={br}: beta A,B = {(mseA+R2-a1)/(2*R2):.3f}, {(mseB+R2-b1)/(2*R2):.3f}")
print(f"b_r={br}: sqrt(MSD-R2) A,B = {(a1-R2)**.5:.3f}, {(b1-R2)**.5:.3f} {U}")
print(f"rank-reversal bias b_r* = {bstar:.4f} {U}")
print(f"B, b_r=0: MSD=MSE at kappa = {kstar:.4f}, beta = {kstar*sB/sr:.4f}")

# mean absolute error by nested quadrature
def mad(pe, ce, pr, L):
    def inner(e):
        return integrate.quad(lambda r: abs(e - r)*pr(r), -L, L, points=sorted([0.0, e]), limit=200)[0]
    return integrate.quad(lambda e: pe(e)*inner(e), -L, L, points=[ce], limit=200)[0]
lap = lambda z: 0.5*math.exp(-abs(z))
gau = lambda b, s: (lambda z: math.exp(-(z-b)**2/(2*s*s))/(s*math.sqrt(2*math.pi)))
fold = lambda b, s: s*math.sqrt(2/math.pi)*math.exp(-b*b/(2*s*s)) + b*math.erf(b/(s*math.sqrt(2)))
madL = mad(lap, 0.0, lap, 30.0)
assert abs(madL - 1.5) < 1e-6 and madL > 1 and abs(madL - 2**.5) > 0.05
mad0 = mad(gau(0, sB), 0.0, gau(0, sr), 12.0)
assert abs(mad0 - math.hypot(fold(0, sB), fold(0, sr))) < 1e-6
madA = mad(gau(bA, sA), bA, gau(0, sr), 12.0)
assert abs(madA - fold(bA, math.hypot(sA, sr))) < 1e-6 and madA > fold(bA, sA)
assert abs(madA - math.hypot(fold(bA, sA), fold(0, sr))) > 0.05
madU = integrate.quad(lambda r: abs(1 - r), -0.5, 0.5)[0]
assert abs(madU - 1) < 1e-10
print(f"unit Laplace pair: E|d| = {madL:.4f}, quadrature {2**.5:.4f} {U}")
print(f"e=1, r uniform(-0.5,0.5): E|d| = {madU:.4f}, quadrature {math.hypot(1, .25):.4f} {U}")
print(f"zero-mean Gaussians s={sB},{sr}: E|e|={fold(0,sB):.4f}, E|r|={fold(0,sr):.4f}, E|d|={mad0:.4f} {U}")
print(f"method A: E|e|={fold(bA,sA):.4f}, E|d|={madA:.4f}, quadrature "
      f"{math.hypot(fold(bA,sA), fold(0,sr)):.4f} {U}")

# finite set: fixed errors, random reference; tolerances are about 5 standard errors
N, M = 12, 400000
eA = bA + sA*np.tile([1, -1], N//2)
eB = bB + sB*np.tile([1, 1, -1, -1], N//4)
r = np.random.default_rng(7).normal(0, sr, (M, N))
dA, dB = np.mean((eA - r)**2, 1), np.mean((eB - r)**2, 1)
varA = (4*sr**2*mseA + 2*sr**4)/N
rmsAB = np.sqrt(np.mean((eA - eB)**2))
sD = 2*sr*rmsAB/np.sqrt(N)
pswap = stats.norm.cdf(-(mseA - mseB)/sD)
assert abs(dA.mean() - mseA - sr**2) < 5*np.sqrt(varA/M)
assert abs(dA.var()/varA - 1) < 0.013 and abs((dA - dB).std()/sD - 1) < 0.006
assert abs(np.mean(dA < dB) - pswap) < 5*np.sqrt(pswap*(1 - pswap)/M)
assert np.sqrt(dA).mean() < np.sqrt(mseA + sr**2)
print(f"N={N}: sd(MSD_A) formula {varA**.5:.3f}, sampled {dA.std():.3f} ({U})^2")
print(f"N={N}: rms(e_A-e_B) = {rmsAB:.3f} {U}; s = {sD:.3f} ({U})^2; z = {(mseA-mseB)/sD:.3f}")
print(f"N={N}: swap probability formula {pswap:.3f}, sampled {np.mean(dA < dB):.3f}")
print(f"N={N}: mean RMSD_A = {np.sqrt(dA).mean():.3f} {U}")

# H2 binding energies
def run(mf):
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf
h2 = lambda R, b: gto.M(atom=f"H 0 0 0; H 0 0 {R}", basis=b, verbose=0)
hat = lambda b: gto.M(atom="H 0 0 0", basis=b, spin=1, verbose=0)
def ccsd(mf):
    c = cc.CCSD(mf); c.conv_tol = 1e-9; c.kernel()
    assert c.converged
    return c.e_tot
def fci_mp2(mf):
    C = mf.mo_coeff; n = C.shape[1]; I = np.eye(n)
    h = C.T @ mf.get_hcore() @ C
    g = np.einsum('ijkl,ip,jq,kr,ls->pqrs', mf.mol.intor('int2e'), C, C, C, C, optimize=True)
    H = np.kron(h, I) + np.kron(I, h) + g.transpose(0, 2, 1, 3).reshape(n*n, n*n)
    e = linalg.eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0] + mf.mol.energy_nuc()
    ep = mf.mo_energy
    e2 = np.sum(g[0, 1:, 0, 1:]**2/(2*ep[0] - ep[1:, None] - ep[None, 1:]))
    assert abs(e - ccsd(mf)) < 1e-7 and abs(e2 - mp.MP2(mf).kernel()[0]) < 1e-9
    return e, mf.e_tot + e2

Rs = [0.65, 0.70, 0.75, 0.85, 0.95]
DZ, TZ, QZ = 'cc-pvdz', 'cc-pvtz', 'cc-pvqz'
eH = {b: run(scf.UHF(hat(b))).e_tot for b in (DZ, TZ, QZ)}
xcs = {'LDA/TZ': 'lda,vwn', 'PBE/TZ': 'pbe,pbe'}
eHk = {k: run(dft.UKS(hat(TZ), xc=v)).e_tot for k, v in xcs.items()}
t, rho, meth = [], [], {'MP2/DZ': [], 'LDA/TZ': [], 'PBE/TZ': []}
for R in Rs:
    t.append(2*eH[TZ] - fci_mp2(run(scf.RHF(h2(R, TZ))))[0])
    f, m = fci_mp2(run(scf.RHF(h2(R, DZ))))
    rho.append(2*eH[DZ] - f); meth['MP2/DZ'].append(2*eH[DZ] - m)
    for k, v in xcs.items():
        meth[k].append(2*eHk[k] - run(dft.RKS(h2(R, TZ), xc=v)).e_tot)
t, rho = KCAL*np.array(t), KCAL*np.array(rho)
meth = {k: KCAL*np.array(v) for k, v in meth.items()}
DQ = KCAL*(2*eH[QZ] - ccsd(run(scf.RHF(h2(Rs[2], QZ)))))
rr = rho - t; R2h = np.mean(rr**2)
row = lambda v: " ".join(f"{z:8.3f}" for z in v)
print(f"1 hartree = {KCAL:.3f} {U}; H2 rows below in {U}")
print("R (angstrom)  ", row(Rs))
print("D FCI/TZ (t)  ", row(t))
print("D FCI/DZ (rho)", row(rho))
for k, v in meth.items():
    print(f"D {k}      ", row(v))
print("r             ", row(rr))
print(f"D FCI/QZ at {Rs[2]} A = {DQ:.3f}; QZ-TZ = {DQ-t[2]:.3f} {U}")
print(f"reference: bias {rr.mean():.3f}, R = {R2h**.5:.3f} {U}; R2 = {R2h:.3f} ({U})^2")
S = {}
for k, v in meth.items():
    e = v - t
    mse, msd, er = np.mean(e**2), np.mean((v - rho)**2), np.mean(e*rr)
    flip = np.mean([np.mean((v - (t + np.array(s)*rr))**2)
                    for s in itertools.product([1, -1], repeat=len(Rs))])
    assert abs(flip - mse - R2h) < 1e-8
    assert abs(mse**.5 - R2h**.5) - 1e-9 <= msd**.5 <= mse**.5 + R2h**.5 + 1e-9
    S[k] = dict(mse=mse, msd=msd, er=er, flip=flip)
    print(f"e {k}      ", row(e))
    print(f"d {k}      ", row(v - rho))
    print(f"{k}: MSE {mse:.3f}, MSD {msd:.3f}, <er> {er:.3f} ({U})^2; beta {er/R2h:.3f}")
    print(f"{k}: RMSE {mse**.5:.3f}, RMSD {msd**.5:.3f}, random-sign RMSD {flip**.5:.3f} {U}")
    print(f"{k}: RMSE {mse**.5*sc.calorie:.2f}, RMSD {msd**.5*sc.calorie:.2f} kJ/mol")
A, B = S['MP2/DZ'], S['LDA/TZ']
assert A['mse'] > B['mse'] and A['msd'] < B['msd']        # rank reversal
assert 2*(A['er'] - B['er']) > A['mse'] - B['mse']
assert A['er']/R2h > 0.5 and A['msd'] < A['mse']
assert B['er'] < 0 and B['msd'] > B['flip']
assert A['flip'] > B['flip']                              # true order of this pair restored on average over signs, not for every pattern
assert 0 < DQ - t[2] < 0.3*abs(rr[2])                     # QZ-TZ step at 0.75 A is below 0.3|r|; the full basis-set residual of t is larger
print(f"MP2-LDA: dMSE {A['mse']-B['mse']:.3f}, 2<(eA-eB)r> {2*(A['er']-B['er']):.3f}, "
      f"dMSD {A['msd']-B['msd']:.3f} ({U})^2")
print("finished without a failed check")
```

Running it gives:

```
model: b_A=-2.0, s_A=1.0, b_B=1.0, s_B=1.5, s_r=1.0 kcal/mol
true MSE A,B = 5.000, 3.250 (kcal/mol)^2
true RMSE A,B = 2.236, 1.803 kcal/mol; ratio 1.240
b_r=0: MSD A,B = 6.000, 4.250 (kcal/mol)^2
b_r=0: RMSD A,B = 2.449, 2.062 kcal/mol; ratio 1.188
b_r=-1.0: R2 = 2.000; MSD A,B = 3.000, 7.250 (kcal/mol)^2
b_r=-1.0: RMSD A,B = 1.732, 2.693 kcal/mol
b_r=-1.0: beta A,B = 1.000, -0.500
b_r=-1.0: sqrt(MSD-R2) A,B = 1.000, 2.291 kcal/mol
rank-reversal bias b_r* = -0.2917 kcal/mol
B, b_r=0: MSD=MSE at kappa = 0.3333, beta = 0.5000
unit Laplace pair: E|d| = 1.5000, quadrature 1.4142 kcal/mol
e=1, r uniform(-0.5,0.5): E|d| = 1.0000, quadrature 1.0308 kcal/mol
zero-mean Gaussians s=1.5,1.0: E|e|=1.1968, E|r|=0.7979, E|d|=1.4384 kcal/mol
method A: E|e|=2.0170, E|d|=2.1005, quadrature 2.1691 kcal/mol
N=12: sd(MSD_A) formula 1.354, sampled 1.354 (kcal/mol)^2
N=12: rms(e_A-e_B) = 3.500 kcal/mol; s = 2.021 (kcal/mol)^2; z = 0.866
N=12: swap probability formula 0.193, sampled 0.193
N=12: mean RMSD_A = 2.434 kcal/mol
1 hartree = 627.509 kcal/mol; H2 rows below in kcal/mol
R (angstrom)      0.650    0.700    0.750    0.850    0.950
D FCI/TZ (t)    103.979  107.552  108.359  104.545   96.541
D FCI/DZ (rho)   97.148  101.875  103.562  100.893   93.476
D MP2/DZ         92.380   96.870   98.298   95.029   86.874
D LDA/TZ        106.796  111.424  113.203  111.070  104.398
D PBE/TZ         99.660  103.588  104.737  101.534   94.003
r                -6.832   -5.677   -4.797   -3.652   -3.065
D FCI/QZ at 0.75 A = 109.100; QZ-TZ = 0.741 kcal/mol
reference: bias -4.805, R = 4.993 kcal/mol; R2 = 24.930 (kcal/mol)^2
e MP2/DZ        -11.599  -10.682  -10.061   -9.516   -9.667
d MP2/DZ         -4.767   -5.005   -5.264   -5.864   -6.602
MP2/DZ: MSE 106.776, MSD 30.692, <er> 50.507 (kcal/mol)^2; beta 2.026
MP2/DZ: RMSE 10.333, RMSD 5.540, random-sign RMSD 11.476 kcal/mol
MP2/DZ: RMSE 43.23, RMSD 23.18 kJ/mol
e LDA/TZ          2.816    3.872    4.843    6.525    7.857
d LDA/TZ          9.648    9.550    9.640   10.177   10.922
LDA/TZ: MSE 30.138, MSD 100.016, <er> -22.474 (kcal/mol)^2; beta -0.901
LDA/TZ: RMSE 5.490, RMSD 10.001, random-sign RMSD 7.421 kcal/mol
LDA/TZ: RMSE 22.97, RMSD 41.84 kJ/mol
e PBE/TZ         -4.319   -3.964   -3.622   -3.011   -2.537
d PBE/TZ          2.513    1.713    1.175    0.641    0.527
PBE/TZ: MSE 12.599, MSD 2.264, <er> 17.633 (kcal/mol)^2; beta 0.707
PBE/TZ: RMSE 3.549, RMSD 1.505, random-sign RMSD 6.126 kcal/mol
PBE/TZ: RMSE 14.85, RMSD 6.29 kJ/mol
MP2-LDA: dMSE 76.638, 2<(eA-eB)r> 145.962, dMSD -69.324 (kcal/mol)^2
finished without a failed check
```
